\section*{Landau-Zener End Field for Bloch Oscillation in a Shallow GaAs/AlGaAs Superlattice}

\section{One miniband or several?}

A simulation of Bloch oscillation in a superlattice must first settle how many minibands to keep. One miniband gives a small problem: the electron runs up the band, is Bragg-reflected at the zone boundary, and starts again. This fails when the field carries the electron across the first minigap. The field at which this happens also limits how hard a device can be biased if it relies on the oscillation.

Tunnelling sets in smoothly, so an end field needs a criterion. Let $P$ be the probability that an electron crosses the first minigap during one passage of the zone boundary. The end field $F_0$ is defined here by $P=1/e$. The result for a weak superlattice potential is
\begin{equation}
P=e^{-F_0/F},\qquad eF_0=\frac{m d E_g^2}{4\hbar^2},
\label{eq:result}
\end{equation}
where $m$ is the effective mass, $d$ the period, $E_g$ the first minigap and $F$ the magnitude of the field. The charge $e$ is positive, and the field points along $-z$, so that the force on the electron is $+eF$ along $z$.

The model has one parabolic conduction band, the same mass in both layers, and coherent motion along the axis.

\section{The estimate on an envelope}

Near the zone boundary $k=\pi/d$ two plane waves matter, with wave numbers $k$ and $k-2\pi/d$. Their velocities there are $+\pi\hbar/(md)$ and $-\pi\hbar/(md)$. Their energies therefore separate with the slope
\begin{equation}
s=\hbar\left[\frac{\pi\hbar}{md}-\left(-\frac{\pi\hbar}{md}\right)\right]=\frac{2\pi\hbar^2}{md}.
\label{eq:slope}
\end{equation}
The potential mixes the waves strongly over a range $\delta k\sim E_g/s$. Since $\hbar\,dk/dt=eF$, the electron crosses this range in a time $\hbar E_g/(s\,eF)$. It can follow the lower miniband if this time is long compared with $\hbar/E_g$. Equating the two times gives
\begin{equation}
eF_{\rm env}\sim\frac{E_g^2}{s}=\frac{m d E_g^2}{2\pi\hbar^2}.
\end{equation}

Take 6 nm wells, 6 nm barriers, a conduction-band step $V_0=40$ meV and $m=0.067\,m_e$. These are rough values for a shallow GaAs/AlGaAs superlattice. Then $\hbar^2/m=1137$ meV\,nm$^2$ and $s=2\pi\times1137/12=595.5$ meV\,nm. The minigap, derived below, is 25.46 meV, so
\begin{equation}
eF_{\rm env}\sim\frac{25.46^2}{595.5}\ \frac{\rm meV}{\rm nm}=1.09\ \frac{\rm meV}{\rm nm},
\end{equation}
or about 11 kV/cm, since 1 meV/nm corresponds to 10 kV/cm. The scaling is now fixed, but the numerical factor needs the transition probability.

\section{The controlled derivation}

\subsection{Motion in $k$ space}

With the force included, the Hamiltonian is $p^2/2m+V(z)-eFz$. Write $\psi=e^{ieFtz/\hbar}\varphi$. The time derivative of the phase gives a term $-eFz\,\varphi$, which cancels the field term, and $p$ acting on the phase adds $eFt$. Hence
\begin{equation}
i\hbar\,\partial_t\varphi=\left[\frac{(p+eFt)^2}{2m}+V(z)\right]\varphi .
\label{eq:gauge}
\end{equation}
This Hamiltonian has the period of the superlattice, so the Bloch wave number $k_0$ of $\varphi$ is conserved. The kinetic energies depend on
\begin{equation}
k(t)=k_0+\frac{eFt}{\hbar},
\end{equation}
which holds whether or not the electron stays in one miniband. One turn advances $k$ by $G=2\pi/d$ and takes the Bloch period
\begin{equation}
T=\frac{\hbar G}{eF}=\frac{h}{eFd}.
\end{equation}

The expectation value of the bracket in (\ref{eq:gauge}) changes at the rate $eF\langle(p+eFt)/m\rangle=eF\langle v\rangle$. If the electron stays in a miniband of width $W$, integrating this from the band bottom to the top gives an excursion $W/(eF)$.

\subsection{The first minigap}

Centre a barrier of width $b$ at $z=0$ and measure energy from the well bottom. The Fourier coefficients are
\begin{equation}
V_n=\frac1d\int_{-b/2}^{b/2}V_0e^{-inGz}\,dz
=\frac{V_0}{\pi n}\sin\frac{\pi n b}{d}.
\end{equation}
For $b=d/2$ this gives $V_1=V_0/\pi$, $V_2=0$ and $V_3=-V_0/(3\pi)$. The average $V_0/2$ shifts all energies equally.

Set $k=\pi/d+q$. The two plane-wave energies, apart from that shift, are
\begin{equation}
\frac{\hbar^2}{2m}\left(q\pm\frac{\pi}{d}\right)^2
=\frac{\hbar^2}{2m}\left(q^2+\frac{\pi^2}{d^2}\right)\pm\frac{sq}{2}.
\end{equation}
Their difference $sq$ is linear in $q$ without further approximation. With the coupling $V_1$, the two-wave matrix has eigenvalues equal to the common term plus or minus $\frac12\sqrt{s^2q^2+4V_1^2}$. The minigap is their separation at $q=0$:
\begin{equation}
E_g=2|V_1|=\frac{2V_0}{\pi}.
\end{equation}

Keeping two waves requires the mixing range to be a small part of the half zone. With the free energy at the boundary, $E_B=\hbar^2\pi^2/(2md^2)$, that fraction is
\begin{equation}
\frac{E_g/s}{\pi/d}=\frac{2|V_1|md^2}{2\pi^2\hbar^2}=\frac{|V_1|}{2E_B}.
\end{equation}
This ratio measures what ``shallow'' means here.

\subsection{The crossing probability}

Let $t=0$ at the boundary. The energy difference is $sq=\alpha t$, with sweep rate $\alpha=s\,eF/\hbar$. Let $a$ be the amplitude of the rising wave $k$ and $b$ that of the falling wave $k-G$. After removal of their common phase,
\begin{align}
i\hbar\dot a&=\tfrac12\alpha t\,a+V_1b,\\
i\hbar\dot b&=V_1a-\tfrac12\alpha t\,b .
\end{align}
The rising wave is the lower miniband at early times and the upper one at late times. With $|a|=1$ and $b=0$ initially, $P=|a(+\infty)|^2$.

The first equation gives $V_1b=i\hbar\dot a-\frac12\alpha t\,a$. Insert this in the second, multiplied by $V_1$:
\begin{align}
&-\hbar^2\ddot a-\tfrac{i}{2}\hbar\alpha a-\tfrac{i}{2}\hbar\alpha t\dot a
=V_1^2a-\tfrac{i}{2}\hbar\alpha t\dot a+\tfrac14\alpha^2t^2a,\nonumber\\
&\hbar^2\ddot a+\left(V_1^2+\tfrac14\alpha^2t^2+\tfrac{i}{2}\hbar\alpha\right)a=0 .
\end{align}
Define $x=t\sqrt{\alpha/\hbar}$, $\nu=V_1^2/(\hbar\alpha)$ and $a=e^{-ix^2/4}w$. Two derivatives of the exponential produce $-ixw'-(i/2+x^2/4)w$, and the last two terms cancel against the potential. What remains is
\begin{equation}
w''-ixw'+\nu w=0 .
\label{eq:w}
\end{equation}

Try $w=\int_C e^{px}g(p)\,dp$. Since $xe^{px}=\partial_pe^{px}$, integration by parts turns $-ixw'$ into $i\int e^{px}(pg)'dp$ when the end terms vanish. Equation (\ref{eq:w}) then requires
\begin{equation}
p^2g+i(pg)'+\nu g=0
\quad\Longrightarrow\quad
\frac{(pg)'}{pg}=i\left(p+\frac{\nu}{p}\right),
\end{equation}
so that
\begin{equation}
w(x)=\int_C e^{px+ip^2/2}\,p^{\,i\nu-1}\,dp .
\end{equation}
Along the rays $\arg p=\pi/4$ and $5\pi/4$ the factor $e^{ip^2/2}$ becomes $e^{-|p|^2/2}$, so a contour may end there. Let $C$ come in from infinity at $\arg p=\pi/4$, circle the origin once counterclockwise, and return at $\arg p=9\pi/4$.

For $x\to-\infty$, put $p=u/|x|$. The factor $e^{iu^2/(2x^2)}$ tends to one, and
\begin{equation}
w\to|x|^{-i\nu}J,\qquad J=\int_Ce^{-u}u^{i\nu-1}du=(e^{-2\pi\nu}-1)\Gamma(i\nu)\ne0 .
\end{equation}
The value of $J$ follows because the outgoing branch has the extra factor $e^{2\pi i(i\nu-1)}=e^{-2\pi\nu}$. From the expression for $b$, $b$ is proportional to $w'$, which vanishes as $1/|x|$. The contour thus selects the required initial state.

For $x\to+\infty$, deform $C$ into three parts. The first follows the line $p=ix+re^{i\pi/4}$ from the first quadrant to the third. The second comes in at $\arg p=5\pi/4$, circles the origin, and leaves at $13\pi/4$. The third retraces the line, on the next sheet. On the line,
\begin{equation}
px+\frac{ip^2}{2}=\frac{ix^2}{2}+\frac{i(p-ix)^2}{2}=\frac{ix^2}{2}-\frac{r^2}{2},
\end{equation}
and $|p|\ge x/\sqrt2$, so these parts vanish as $1/x$. In the middle part put $p=e^{i\pi}u/x$. Then $e^{px}=e^{-u}$, the argument of $u$ runs from $\pi/4$ to $9\pi/4$, and $p^{i\nu-1}dp$ supplies $e^{i\pi(i\nu)}=e^{-\pi\nu}$. Thus
\begin{equation}
w\to x^{-i\nu}e^{-\pi\nu}J .
\end{equation}
The factor $x^{-i\nu}$ has unit modulus. Comparing both ends gives the Landau-Zener probability
\begin{equation}
P=e^{-2\pi\nu}=\exp\left(-\frac{2\pi V_1^2}{\hbar\alpha}\right).
\end{equation}

Now use $\hbar\alpha=s\,eF$ and $V_1^2=E_g^2/4$:
\begin{equation}
2\pi\nu=\frac{2\pi}{eF}\,\frac{E_g^2}{4}\,\frac{md}{2\pi\hbar^2}
=\frac{mdE_g^2}{4\hbar^2eF}.
\end{equation}
This is (\ref{eq:result}). It is $\pi/2$ times the envelope field. Since $md^2/\hbar^2=\pi^2/(2E_B)$, it can also be written
\begin{equation}
eF_0d=\frac{\pi^2E_g^2}{8E_B}.
\end{equation}
For equal layer widths, $E_g=2V_0/\pi$ gives $eF_0=mdV_0^2/(\pi^2\hbar^2)$. At fixed step and mass, a longer period raises $F_0$ in proportion to $d$, as long as the potential remains weak.

\section{From one passage to the end of oscillation}

If successive passages are independent and escaped electrons do not return, the probability of surviving $n$ turns is $(1-P)^n$. The probability of exactly $n$ reflections followed by escape is $(1-P)^nP$. With $\sum_n ny^n=y/(1-y)^2$ and $y=1-P$, the mean number of reflections is
\begin{equation}
\bar n=P\,\frac{1-P}{P^2}=\frac{1-P}{P}.
\end{equation}
At $F_0$ this is $e-1=1.72$, so the oscillation has lost its repetitive character.

For $F\ll F_0$ the loss per turn is exponentially small. For $F\gg F_0$, expansion gives $1-P\simeq F_0/F$ for a complete, isolated passage: Bragg reflection becomes a weak perturbation, and the electron nearly follows the free parabola. For a single turn started at $k=0$ this is only a rough guide. In the example below, at $10F_0$, a many-wave evolution leaves 7.1\% in the lowest miniband, against 9.5\% from the formula for $P$.

Whether an electron that has crossed the first gap returns depends on the higher gaps. At $k=nG/2+q$ the waves $k$ and $k-nG$ differ in energy by $\hbar^2nGq/m=nsq$. To first order in the potential, the reflection probability there is
\begin{equation}
R_n=1-\exp\left[-\frac{F_0}{nF}\left(\frac{V_n}{V_1}\right)^2\right].
\end{equation}
For equal layers $R_2$ vanishes at this order. At $F_0$, $R_3=1-e^{-1/27}=3.6\%$. A calculation with 15 plane waves gives 0.5\% at the second minigap and 3.6\% at the third. Most electrons that cross the first gap therefore continue upwards.

\section{The superlattice in numbers}

The boundary energy is $E_B=38.97$ meV and $V_1=40/\pi=12.73$ meV, so the shallowness ratio is $12.73/(2\times38.97)=0.163$. The minigap is 25.46 meV. Matching wave functions at the interfaces gives 25.4 meV, and a first miniband from 17.92 to 45.72 meV, 27.81 meV wide. The end field follows from
\begin{equation}
eF_0=\frac{12\times25.46^2}{4\times1137}\ \frac{\rm meV}{\rm nm}
=1.711\ \frac{\rm meV}{\rm nm},\qquad F_0\simeq17\ {\rm kV/cm}.
\end{equation}
The potential drop per period is then 20.5 meV and the Bloch period 0.20 ps. The loss per passage is 10\% at $F_0/\ln10=7.4$ kV/cm and 50\% at $F_0/\ln2=24.7$ kV/cm.

These fields answer the opening question. If three turns are to lose less than 1\% in total, independent passages require $3P<0.01$, or a field below $F_0/\ln300\simeq3$ kV/cm. This limit is approximate, because the loss in a many-wave evolution does not fall steadily as the field is lowered. Three turns lose about 0.6\% at 3.00 kV/cm but 1.2\% at 2.95 kV/cm and 1.0\% at 2.80 kV/cm, where independent passages would give 0.9\% and 0.7\%. A change of 0.02 kV/cm can double or halve the loss, so none of these values carries over to a neighbouring field. A design that needs such a low loss should leave a margin and be computed at its own field. Near 7.4 kV/cm a one-miniband calculation already misses roughly a quarter of the electrons after three turns.

\section{Comparison with the many-wave evolution}

The two-wave formula was tested by evolving (\ref{eq:gauge}) with 15 plane waves, starting in the lowest Bloch state at $k=0$. The loss is the probability outside the lowest miniband after one turn:
\begin{center}
\begin{tabular}{ccc}
$F/F_0$ & formula & many waves\\
0.300 & 0.0357 & 0.0361\\
0.434 & 0.1000 & 0.1002\\
1.000 & 0.3679 & 0.3749\\
1.443 & 0.5000 & 0.5042
\end{tabular}
\end{center}
At these four fields the differences are at most 2\% of the formula's loss. They are larger elsewhere: about 3\% at $0.5F_0$ and 8\% at $0.2F_0$. At $0.1F_0$ the integrated velocity gives an excursion of 163.7 nm, against 162.6 nm from $W/(eF)$.

The product law for several turns is less accurate. At $F_0$ it predicts survivals of 0.400 and 0.253 after two and three turns; the evolution gives 0.371 and 0.205, lower by 7\% and 19\%. At $F_0/\ln10$ the three-turn values are close, 0.729 against 0.732. These comparisons hold only at the stated fields: electrons returning from the higher gaps interfere with a phase that changes quickly with the field, so the difference from the product law changes too.

The slightly larger one-turn loss explains part of the deficit at $F_0$: $(1-0.3749)^2=0.391$. Interference with returning electrons is a plausible cause of the rest. An amplitude that crosses the first gap, reflects at the second and crosses back has magnitude $P\sqrt{0.005}\simeq0.026$, compared with $1-P=0.632$ for two direct reflections. This can change the two-turn probability by up to about 8\%. For two turns this can be tested by splitting the state after the first turn into its lowest-miniband part and the rest, and evolving each separately. The returning amplitude is 0.027, with a phase of about $0.7\pi$ relative to the direct one, and it lowers the survival from 0.39 to 0.37. Interference therefore accounts for the rest of the two-turn deficit; the three-turn value was not split in this way.

\section{The real structure}

A 40 meV step corresponds to an aluminium fraction of roughly 5\%. Deeper barriers leave the weak-potential regime, and the $V_0^2$ law should not be extended to them. Within it, $F_0$ is sensitive to the step: values of 35 and 45 meV give 13.1 and 21.6 kV/cm. Real layers also break the equal-mass assumption. A barrier mass of $0.071\,m_e$ widens the gap to 26.81 meV and raises $F_0$ to 19.5 kV/cm, or by 14\%. Nonparabolicity lowers the crossing slope: with $E(1+E/E_{\rm bulk})=\hbar^2k^2/2m$, the velocity falls by the factor $1+2E/E_{\rm bulk}$. At $E=E_B$ and a rough bulk gap of 1500 meV, this alone would raise $F_0$ by 5\% at fixed $V_1$. The minigap does not stay fixed, however: a mass that grows with energy also narrows it. Take the masses $0.067(1+E/1500)\,m_e$ in the wells and $0.071[1+(E-V_0)/1565]\,m_e$ in the barriers, with energies in meV. Interface matching then gives a gap of 25.5 meV. The tunnelling exponent, $eF_0=2\int\kappa\,dE$ with $\kappa$ the decay constant inside the gap, gives $F_0\simeq18.5$ kV/cm. The two corrections thus partly cancel. A fair statement for the nominal structure is 17 to 20 kV/cm, before the uncertainty in the step.

Scattering supplies a lower limit. For a rough scattering time $\tau=0.5$ ps, the condition $eFd\tau/\hbar>1$ requires more than 1.1 kV/cm. This allows only $1/(2\pi)$ of a turn between collisions; a full turn within $\tau$ needs 6.9 kV/cm. Three turns at 3 kV/cm take 3.4 ps, so the low-loss limit found above matters only in samples with scattering times of several picoseconds. The tunnelling rate $P\,eFd/h$ equals $1/\tau$ at 17.9 kV/cm. Below that field scattering interrupts the motion more often than tunnelling does; above it tunnelling dominates. The closeness to $F_0$ depends on the chosen $\tau$.

The estimate is meant for low temperature. At 10 K, $k_BT=0.86$ meV is far below the gap. At 300 K it is 25.9 meV, comparable with the gap. In equilibrium about 6\% of the electrons, if nondegenerate, then lie above the first miniband without any tunnelling. The first miniband is narrower than the optical phonon energy, roughly 36 meV. In a weak field, phonon emission within that miniband is therefore strongly suppressed for an electron with little in-plane energy. Near $F_0$ the field can supply the missing energy: a hop of two periods releases 41 meV, so emission is allowed, though the small overlap of the states limits it. A rough one-miniband estimate with the polar coupling of GaAs gives an emission time of 2 to 4 ps between 15 and 17 kV/cm, slower than tunnelling there but not negligible. After escape the electron can also gain enough energy within the higher minibands.

The field must also be uniform. An uncompensated density of $10^{15}$ cm$^{-3}$ changes it by 3.4 kV/cm across 20 periods, a fifth of $F_0$. Breakdown of the host crystal is remote: $F_0$ is about 4\% of a rough avalanche field of 400 kV/cm. Layer-width fluctuations and interface roughness are not sized here.

\section*{Table of computed values}
\begin{verbatim}
Well width (rough input): 6 nm
Barrier width (rough input): 6 nm
Period d: 12 nm
Effective mass (rough input): 0.067 m_e
Band step V0 (rough input): 40 meV
hbar^2/m: 1137 meV nm^2
Free energy at zone boundary E_B: 38.97 meV
Fourier coefficient V1: 12.73 meV
Shallowness ratio V1/(2 E_B): 0.163
Minigap 2 V1: 25.46 meV
Minigap from interface matching: 25.4 meV
First miniband bottom: 17.92 meV
First miniband top: 45.72 meV
First miniband width: 27.81 meV
Crossing slope, formula: 595.5 meV nm
Crossing slope, diagonalization: 597.4 meV nm
END FIELD F0 (P = 1/e): 17.11 kV/cm
Potential drop per period at F0: 20.53 meV
Bloch period at F0: 0.201 ps
Mean reflections before escape at F0: 1.72
Field for P = 10%: 7.43 kV/cm
Field for P = 50%: 24.7 kV/cm
Two-wave sweep loss at F0: 0.3679
F/F0 = 0.300: loss formula 0.0357, many-wave 0.0361
F/F0 = 0.434: loss formula 0.1000, many-wave 0.1002
F/F0 = 1.000: loss formula 0.3679, many-wave 0.3749
F/F0 = 1.443: loss formula 0.5000, many-wave 0.5042
Survival, 2 turns at F0: product 0.400, many-wave 0.371
Survival, 3 turns at F0: product 0.253, many-wave 0.205
Survival, 3 turns at P=10% field: product 0.729, many-wave 0.732
Reflected at second minigap at F0: 0.5 %
Reflected at third minigap at F0: 3.6 %
Excursion at 0.1 F0, integrated velocity: 163.7 nm
Excursion at 0.1 F0, width/(eF): 162.6 nm
Scattering time (rough input): 0.5 ps
Field where e F d tau/hbar = 1: 1.1 kV/cm
Field where tunnelling rate = 1/tau: 17.9 kV/cm
F0 for V0 = 35 and 45 meV: 13.1 and 21.6 kV/cm
Barrier mass (rough input): 0.071 m_e
Minigap with barrier mass: 26.81 meV
F0 with barrier mass: 19.5 kV/cm
Bulk gap (rough input): 1500 meV
Rise of F0 from nonparabolic slope: 5.2 %
Optical phonon energy (rough input): 36 meV
kT at 10 K and 300 K: 0.86 and 25.9 meV
exp(-gap/kT) at 10 K and 300 K: 1.5e-13 and 0.37
Space-charge field change, 1e+15 cm^-3 over 240 nm: 3.37 kV/cm
F0 / rough avalanche field of 400 kV/cm: 0.043
\end{verbatim}
